# Why SnO has a larger tin-119 isomer shift than SnO2: a program that tests the result

```python
# RESULT UNDER TEST: the tin-119 isomer shift of Sn(II) minus that of Sn(IV) is
#   (2 pi/3) (c Z e^2 / E_gamma) * d<r^2> * (n_II - n_IV),
# Z: nuclear charge number; E_gamma: gamma energy; d<r^2>: mean-square charge
# radius of excited minus ground nucleus; n: electron density averaged over
# the nuclear charge. The density is larger for Sn(II) because of 5s electrons.
# Method: spherical Dirac-Kohn-Sham atoms, local density approximation,
# Gaussian nucleus. Atomic units (hbar = m = e = 1) inside the solver.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.linalg import eigh
from scipy.special import erf
from pyscf import gto, dft
from pyscf.dft import libxc

LIGHT = 1.0 / const.fine_structure
BOHR_FM = const.physical_constants["Bohr radius"][0] * 1e15
BOHR_ANG = BOHR_FM * 1e-5
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# Rough nuclear inputs
Z_TIN = 50
GAMMA_EV = 24e3
DELTA_R2_FM2 = 0.007
RMS_FM = 4.6
HALF_LIFE_S = 18e-9
OBSERVED_MM_S = 2.7
R2_NUC = (RMS_FM / BOHR_FM) ** 2

# Logarithmic radial grid and Coulomb kernel 1/max(r, r').
# The diagonal factor is the Euler-Maclaurin correction for the kink.
STEP = 0.025
r = np.exp(np.arange(np.log(1e-8), np.log(60.0), STEP))
w = STEP * r
KERNEL = 1.0 / np.maximum.outer(r, r)
KERNEL[np.diag_indices(len(r))] *= 1.0 - STEP / 12.0


def make_basis(kappa):
    """Gaussian large components and kinetically balanced small components."""
    l = kappa if kappa > 0 else -kappa - 1
    zeta = 0.02 * 2.0 ** np.arange(37 if l < 2 else 23)
    x = r[:, None]
    gauss = np.exp(-zeta * x**2)
    large = x ** (l + 1) * gauss
    deriv = ((l + 1 + kappa) * x**l - 2 * zeta * x ** (l + 2)) * gauss
    norm = np.sqrt(w @ large**2)
    large, deriv = large / norm, deriv / norm
    small = deriv / np.sqrt(w @ deriv**2)
    n = len(zeta)
    overlap = np.zeros((2 * n, 2 * n))
    overlap[:n, :n] = large.T @ (w[:, None] * large)
    overlap[n:, n:] = small.T @ (w[:, None] * small)
    link = deriv.T @ (w[:, None] * small)
    return large, small, overlap, link


BASIS = {k: make_basis(k) for k in (-1, 1, -2, 2, -3)}


def dirac_states(kappa, potential, light):
    large, small, overlap, link = BASIS[kappa]
    n = large.shape[1]
    wv = (w * potential)[:, None]
    ham = np.zeros_like(overlap)
    ham[:n, :n] = large.T @ (wv * large)
    ham[:n, n:] = light * link
    ham[n:, :n] = light * link.T
    ham[n:, n:] = small.T @ (wv * small) - 2 * light**2 * overlap[n:, n:]
    energies, vectors = eigh(ham, overlap)
    return energies[n:], vectors[:, n:], ham


def nuclear_potential(charge, r2):
    return -charge * erf(r / np.sqrt(2 * r2 / 3)) / r


def atom(charge, occ, r2=R2_NUC, light=LIGHT, xc="lda,vwn", shell=None):
    """Self-consistent atom; shell=(q, d) adds a sphere of charge -q, radius d."""
    sigma2 = r2 / 3
    nuc_density = np.exp(-r**2 / (2 * sigma2)) / (2 * np.pi * sigma2) ** 1.5
    v_fixed = nuclear_potential(charge, r2)
    if shell is not None:
        v_fixed = v_fixed + shell[0] / np.maximum(r, shell[1])
    electrons = sum(sum(o) for o in occ.values())
    x_tf = r * charge ** (1 / 3) / 0.885
    u = electrons * (1 - 1 / (1 + 0.6 * x_tf) ** 2)   # r times screening
    past_u, past_f = [], []
    for iteration in range(45):
        v_screen = u / r
        radial = np.zeros_like(r)
        band = 0.0
        contact = {}
        for kappa, filling in occ.items():
            large, small, overlap, _ = BASIS[kappa]
            n = large.shape[1]
            _, vec, ham = dirac_states(kappa, v_fixed + v_screen, light)
            for i, number in enumerate(filling):
                c = vec[:, i]
                norm = c @ overlap @ c
                d = ((large @ c[:n])**2 + (small @ c[n:])**2) / norm
                band += number * (c @ ham @ c) / norm
                contact[kappa, i] = number * np.sum(w * d * nuc_density)
                radial += number * d
        v_hartree = KERNEL @ (w * radial)
        density = radial / (4 * np.pi * r**2)
        exc, vxc = libxc.eval_xc(xc, density, spin=0, deriv=1)[:2]
        f = r * (v_hartree + np.asarray(vxc[0]).reshape(-1)) - u
        energy = band + np.sum(w * radial * (
            0.5 * v_hartree + np.asarray(exc).reshape(-1) - v_screen))
        residual = np.max(np.abs(f))
        if residual < 1e-7:
            break
        past_u, past_f = (past_u + [u])[-6:], (past_f + [f])[-6:]
        new = u + 0.4 * f
        if iteration > 4:                              # Anderson mixing
            du = np.diff(np.array(past_u), axis=0).T
            df = np.diff(np.array(past_f), axis=0).T
            g = np.linalg.lstsq(df, f, rcond=1e-10)[0]
            new = new - (du + 0.4 * df) @ g
        u = new
    assert residual < 1e-5, ("self-consistency not reached", residual)
    return {"E": energy, "n": sum(contact.values()), "orb": contact}


def tin(n5s, n5p):
    return {-1: [2, 2, 2, 2, n5s], 1: [2, 2, 2, n5p / 3],
            -2: [4, 4, 4, 2 * n5p / 3], 2: [4, 4], -3: [6, 6]}


# Test: potential-energy integral for a Fermi-shaped nucleus (lengths in fm)
def fermi(s):
    return 1 / (1 + np.exp((s - 5.3) / 0.52))


fermi_norm = quad(lambda s: 4 * np.pi * s**2 * fermi(s), 0, 25)[0]
fermi_r2 = quad(lambda s: 4 * np.pi * s**4 * fermi(s), 0, 25)[0] / fermi_norm
shape_integral = dblquad(
    lambda x, s: 16 * np.pi**2 * s**2 * fermi(s) * (x - x**2 / s),
    1e-9, 25, 0, lambda s: s)[0] / fermi_norm
shape_ratio = shape_integral / (2 * np.pi / 3 * fermi_r2)
assert abs(shape_ratio - 1) < 1e-6

# Test: one-electron Dirac levels. The formula is for a point nucleus;
# the tolerance covers the finite nuclear size.
worst_level = 0.0
for kappa in BASIS:
    levels = dirac_states(kappa, nuclear_potential(Z_TIN, R2_NUC), LIGHT)[0]
    for i in range(2):
        n_r = i + (1 if kappa > 0 else 0)
        gam = np.sqrt(kappa**2 - (Z_TIN / LIGHT)**2)
        ref = LIGHT**2 * (
            1 / np.sqrt(1 + (Z_TIN / LIGHT / (n_r + gam))**2) - 1)
        worst_level = max(worst_level, abs(levels[i] / ref - 1))
assert worst_level < 2e-4

# Test: magnesium near the nonrelativistic limit against PySCF
mg = atom(12, {-1: [2, 2, 2], 1: [2], -2: [4]}, light=20 * LIGHT)
mg_basis = [[0, [0.02 * 2.0**k, 1.0]] for k in range(28)]
mg_basis += [[1, [0.02 * 2.0**k, 1.0]] for k in range(18)]
mol = gto.M(atom="Mg 0 0 0", basis={"Mg": mg_basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mg_energy = mf.kernel()
ao = mol.eval_gto("GTOval", np.zeros((1, 3)))[0]
mg_contact = ao @ mf.make_rdm1() @ ao
assert mf.converged
assert abs(mg["E"] / mg_energy - 1) < 2e-5
assert abs(mg["n"] / mg_contact - 1) < 5e-3   # point versus finite nucleus

# Free ions, and the energy response to a real change of nuclear size
ion2, ion4 = atom(Z_TIN, tin(2, 0)), atom(Z_TIN, tin(0, 0))
slopes = []
for occ in (tin(2, 0), tin(0, 0)):
    big = atom(Z_TIN, occ, r2=1.3 * R2_NUC)
    tiny = atom(Z_TIN, occ, r2=0.7 * R2_NUC)
    slopes.append((big["E"] - tiny["E"]) / (0.6 * R2_NUC))
factor = 2 * np.pi / 3 * Z_TIN
n_from_energy = [s / factor for s in slopes]
ion_diff = ion2["n"] - ion4["n"]
ion_diff_energy = n_from_energy[0] - n_from_energy[1]
assert abs(n_from_energy[0] / ion2["n"] - 1) < 3e-3
assert abs(n_from_energy[1] / ion4["n"] - 1) < 3e-3
assert abs(ion_diff_energy / ion_diff - 1) < 1e-2

# Cause: 5s electrons, rather than any added electrons, raise the density
own_5s = ion2["orb"][-1, 4]
inner_change = ion_diff - own_5s
only_5p = atom(Z_TIN, tin(0, 2))["n"] - ion4["n"]
added_5p = atom(Z_TIN, tin(2, 2))["n"] - ion2["n"]
assert ion_diff > 0 and abs(inner_change) < 0.3 * own_5s
assert abs(only_5p) < 0.2 * ion_diff
assert added_5p < 0
slow = atom(Z_TIN, tin(2, 0), light=20 * LIGHT)
enhancement = own_5s / slow["orb"][-1, 4]
assert enhancement > 1.5

# Covalent model atoms: round 5s and 5p populations
POP_II, POP_IV = (1.8, 0.6), (1.0, 1.2)
model2 = atom(Z_TIN, tin(*POP_II))["n"]
middle = atom(Z_TIN, tin(POP_IV[0], POP_II[1]))["n"]
model4 = atom(Z_TIN, tin(*POP_IV))["n"]
s_part, p_part = model2 - middle, middle - model4
model_diff = model2 - model4
assert s_part > 3 * abs(p_part)

alpha = (factor * HARTREE_EV * DELTA_R2_FM2 / BOHR_FM**2
         * const.c * 1e3 / GAMMA_EV)                  # mm/s per bohr^-3
ion_shift, model_shift = alpha * ion_diff, alpha * model_diff
per_5s = alpha * s_part / (POP_II[0] - POP_IV[0])
needed_5s = OBSERVED_MM_S / per_5s
assert model_shift > 0 and ion_shift > model_shift

# Neglected effects: crystal charges, correlation, atomic motion, linewidth
DIST_II, DIST_IV = 2.2, 2.05                          # rough Sn-O, angstrom
q2, q4 = 4 - sum(POP_II), 4 - sum(POP_IV)
shell2 = atom(Z_TIN, tin(*POP_II), shell=(q2, DIST_II / BOHR_ANG))["n"]
shell4 = atom(Z_TIN, tin(*POP_IV), shell=(q4, DIST_IV / BOHR_ANG))["n"]
shell_shift = alpha * (shell2 - shell4)
x2 = atom(Z_TIN, tin(*POP_II), xc="lda,")["n"]
x4 = atom(Z_TIN, tin(*POP_IV), xc="lda,")["n"]
exchange_shift = alpha * (x2 - x4)
assert shell_shift > 0 and exchange_shift > 0

TEMP, DEBYE_II, DEBYE_IV = 300.0, 200.0, 300.0
MASS = 119 * const.atomic_mass


def doppler_shift(debye):
    """Second-order Doppler shift in mm/s from the Debye mode average."""
    mean = quad(lambda y: 3 * y**2 * 0.5 * const.k * debye * y
                / np.tanh(debye * y / (2 * TEMP)), 1e-9, 1)[0]
    return -3 * mean / MASS / (2 * const.c) * 1e3


sod2, sod4 = doppler_shift(DEBYE_II), doppler_shift(DEBYE_IV)
classical = -3 * const.k * TEMP / (2 * MASS * const.c) * 1e3
assert abs(sod4 / (classical * (1 + (DEBYE_IV / TEMP)**2 / 20)) - 1) < 2e-3
gamma_width = const.hbar * np.log(2) / HALF_LIFE_S / const.e
line_width = 2 * gamma_width / GAMMA_EV * const.c * 1e3
assert model_shift > line_width > abs(sod2 - sod4)

print("INPUTS (rough nuclear values; round model populations)")
print(f"gamma energy: {GAMMA_EV/1e3:.0f} keV")
print(f"excited minus ground <r^2>: {DELTA_R2_FM2:.3f} fm^2")
print(f"nuclear rms charge radius: {RMS_FM:.1f} fm")
print(f"excited-state half-life: {HALF_LIFE_S*1e9:.0f} ns")
print(f"rough observed SnO minus SnO2 shift: {OBSERVED_MM_S:.1f} mm/s")
print(f"model Sn(II) populations 5s, 5p: {POP_II[0]}, {POP_II[1]}")
print(f"model Sn(IV) populations 5s, 5p: {POP_IV[0]}, {POP_IV[1]}")
print("CHECKS")
print(f"Fermi nucleus, integral / formula: {shape_ratio:.8f}")
print(f"largest relative error, Dirac levels: {worst_level:.1e}")
print(f"Mg energy, this solver: {mg['E']:.4f} hartree")
print(f"Mg energy, PySCF: {mg_energy:.4f} hartree")
print(f"Mg contact density, this solver: {mg['n']:.2f} bohr^-3")
print(f"Mg contact density, PySCF: {mg_contact:.2f} bohr^-3")
print("FREE IONS")
print(f"Sn2+ contact density: {ion2['n']:.2f} bohr^-3")
print(f"Sn4+ contact density: {ion4['n']:.2f} bohr^-3")
print(f"difference from densities: {ion_diff:.2f} bohr^-3")
print(f"difference from total energies: {ion_diff_energy:.2f} bohr^-3")
print(f"own density of the two 5s electrons: {own_5s:.2f} bohr^-3")
print(f"change of all inner shells: {inner_change:.2f} bohr^-3")
print(f"two 5p electrons added to Sn4+: {only_5p:+.2f} bohr^-3")
print(f"two 5p electrons added to Sn2+: {added_5p:+.2f} bohr^-3")
print(f"5s density, relativistic / 20-fold light speed: {enhancement:.2f}")
print("SHIFTS")
print(f"calibration constant: {alpha:.4f} mm/s per bohr^-3")
print(f"free-ion shift difference: {ion_shift:.2f} mm/s")
print(f"model density difference: {model_diff:.2f} bohr^-3")
print(f"  part from 5s population: {s_part:.2f} bohr^-3")
print(f"  part from 5p population: {p_part:.2f} bohr^-3")
print(f"model shift difference: {model_shift:.2f} mm/s")
model_nev = model_shift * 1e-3 / const.c * GAMMA_EV * 1e9
print(f"same in photon energy: {model_nev:.0f} neV")
print(f"shift per 5s electron: {per_5s:.2f} mm/s")
print(f"5s difference needed for observed shift: {needed_5s:.2f} electrons")
print("NEGLECTED EFFECTS")
print(f"shell radii, Sn(II) and Sn(IV): {DIST_II}, {DIST_IV} angstrom")
print(f"shell charges, Sn(II) and Sn(IV): -{q2:.1f}, -{q4:.1f} e")
print(f"model shift with charged shells: {shell_shift:.2f} mm/s")
print(f"model shift with exchange only: {exchange_shift:.2f} mm/s")
print(f"temperature: {TEMP:.0f} K")
print(f"model Debye temperatures: {DEBYE_II:.0f}, {DEBYE_IV:.0f} K")
print(f"second-order Doppler, Sn(II): {sod2:.4f} mm/s")
print(f"second-order Doppler, Sn(II) - Sn(IV): {sod2-sod4:.4f} mm/s")
print(f"natural width of excited state: {gamma_width*1e9:.1f} neV")
print(f"minimum observed linewidth: {line_width:.2f} mm/s")
print("every check passed")
```

Printed output:

```
INPUTS (rough nuclear values; round model populations)
gamma energy: 24 keV
excited minus ground <r^2>: 0.007 fm^2
nuclear rms charge radius: 4.6 fm
excited-state half-life: 18 ns
rough observed SnO minus SnO2 shift: 2.7 mm/s
model Sn(II) populations 5s, 5p: 1.8, 0.6
model Sn(IV) populations 5s, 5p: 1.0, 1.2
CHECKS
Fermi nucleus, integral / formula: 1.00000000
largest relative error, Dirac levels: 5.4e-05
Mg energy, this solver: -199.1400 hartree
Mg energy, PySCF: -199.1394 hartree
Mg contact density, this solver: 1082.88 bohr^-3
Mg contact density, PySCF: 1081.17 bohr^-3
FREE IONS
Sn2+ contact density: 184123.44 bohr^-3
Sn4+ contact density: 184034.57 bohr^-3
difference from densities: 88.86 bohr^-3
difference from total energies: 88.97 bohr^-3
own density of the two 5s electrons: 92.13 bohr^-3
change of all inner shells: -3.27 bohr^-3
two 5p electrons added to Sn4+: -1.74 bohr^-3
two 5p electrons added to Sn2+: -15.44 bohr^-3
5s density, relativistic / 20-fold light speed: 2.40
SHIFTS
calibration constant: 0.0890 mm/s per bohr^-3
free-ion shift difference: 7.91 mm/s
model density difference: 33.10 bohr^-3
  part from 5s population: 30.06 bohr^-3
  part from 5p population: 3.04 bohr^-3
model shift difference: 2.95 mm/s
same in photon energy: 236 neV
shift per 5s electron: 3.34 mm/s
5s difference needed for observed shift: 0.81 electrons
NEGLECTED EFFECTS
shell radii, Sn(II) and Sn(IV): 2.2, 2.05 angstrom
shell charges, Sn(II) and Sn(IV): -1.6, -1.8 e
model shift with charged shells: 2.94 mm/s
model shift with exchange only: 2.88 mm/s
temperature: 300 K
model Debye temperatures: 200, 300 K
second-order Doppler, Sn(II): -0.1072 mm/s
second-order Doppler, Sn(II) - Sn(IV): 0.0029 mm/s
natural width of excited state: 25.3 neV
minimum observed linewidth: 0.63 mm/s
every check passed
```
